# A 360-degree domain wall in a field along its outer domains: verification in Python

```python
"""
360-degree domain wall in a field B parallel to its outer domains.
Energy per area: integral of A th'^2 + K sin(th)^2 + B Ms (1-cos th) - D th'.
Result under test, with Delta = sqrt(A/K), h = B Ms/(2K), xi = x/Delta:
  cot(th/2) = -sqrt(h/(1+h)) sinh(sqrt(1+h) xi),
  separation d = 2 Delta asinh(1/sqrt h)/sqrt(1+h) -> Delta ln(4/h), h -> 0+.
A exchange stiffness, K effective anisotropy (local demagnetization included),
Ms magnetization, D interfacial chiral constant, t film thickness.
The nonlocal stray field, thermal motion and pinning are sized separately.
"""
import numpy as np
from scipy.constants import mu_0, k as k_B
from scipy.integrate import simpson
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh_tridiagonal, solveh_banded
from scipy.optimize import brentq, minimize

# Rough typical values for a platinum/cobalt/oxide racetrack (SI units)
A, K, Ms, D = 15e-12, 0.6e6, 1.1e6, 2.0e-3
t, strip_width, temperature = 0.6e-9, 100e-9, 300.0
B_example, B_pinning = 50e-3, 10e-3
Delta = np.sqrt(A / K)
root_AK = np.sqrt(A * K)
h_example = B_example * Ms / (2 * K)
delta_chiral = D / root_AK


def profile(xi, h):
    return np.pi + 2 * np.arctan(np.sqrt(h / (1 + h)) * np.sinh(np.sqrt(1 + h) * xi))


def separation(h):
    """Distance of the two wall centres in units of Delta."""
    return 2 * np.arcsinh(1 / np.sqrt(h)) / np.sqrt(1 + h)


def moment_length(h):
    return 2 * np.arcsinh(1 / np.sqrt(h))


def energy_formula(h):
    """Wall energy without the chiral constant, in units of sqrt(AK)."""
    return 8 * (np.sqrt(1 + h) + h * np.arcsinh(1 / np.sqrt(h)))


# ---- Discretized energy minimized on the right half of the wall
grid = np.linspace(0, 25, 5001)
spacing = grid[1] - grid[0]


def discrete_energy(th, h):
    return (0.5 * np.sum(np.diff(th)**2) / spacing
            + spacing * np.sum(0.5 * np.sin(th)**2 + h * (1 - np.cos(th))))


def minimize_wall(th, h):
    """Damped Newton descent; both end angles stay fixed."""
    for _ in range(200):
        inner = th[1:-1]
        residual = (-(th[2:] - 2 * inner + th[:-2]) / spacing**2
                    + np.sin(inner) * np.cos(inner) + h * np.sin(inner))
        curvature = 2 / spacing**2 + np.cos(2 * inner) + h * np.cos(inner)
        energy_now, damping = discrete_energy(th, h), 0.0
        while True:
            band = np.full((2, len(inner)), -1 / spacing**2)
            band[1] = curvature + damping
            try:
                update = solveh_banded(band, -residual)
                new = th.copy()
                new[1:-1] += update
                accepted = discrete_energy(new, h) <= energy_now + 1e-11
            except np.linalg.LinAlgError:
                accepted = False
            if accepted:
                break
            damping = max(1e-3, 4 * damping)
            assert damping < 1e8, "no descent step found"
        th = new
        if damping == 0 and np.max(np.abs(update)) < 1e-6:
            return th
    raise AssertionError("energy minimization did not converge")


theta = np.pi + np.pi * np.tanh(1.5 * grid)
theta[0], theta[-1] = np.pi, 2 * np.pi
numeric = {}
for h in [2.0, 0.5, 0.2, h_example, 0.01, 3e-3, 1e-3, 3e-4, 1e-4]:
    theta = minimize_wall(theta, h)
    # second-order grid error is of the order of spacing^2 = 2.5e-5
    assert np.max(np.abs(theta - profile(grid, h))) < 1e-4
    curve = CubicSpline(grid, theta)
    slope = curve(grid, 1)
    quarter = brentq(lambda s: float(curve(s)) - 1.5 * np.pi, 0, grid[-1])
    moment = simpson(1 - np.cos(theta), x=grid)
    energy = 2 * simpson(slope**2 + np.sin(theta)**2
                         + 2 * h * (1 - np.cos(theta)), x=grid)
    assert abs(moment - moment_length(h)) < 1e-4
    assert abs(energy - energy_formula(h)) < 1e-4
    numeric[h] = (2 * quarter, moment, energy, grid[np.argmax(slope)])

# Two slope maxima exist below h = 1 and only one above it
assert numeric[2.0][3] < 0.01 and numeric[0.5][3] > 0.1
# Logarithmic law and its slope, taken from the numerical solutions
assert abs(numeric[1e-4][0] - np.log(4 / 1e-4)) < 2e-3
log_slope = (numeric[1e-4][0] - numeric[3e-4][0]) / np.log(3)
assert abs(log_slope - 1) < 2e-3

# Exact splitting into two 180-degree profiles
xi_test = np.linspace(-12, 12, 401)
for h in (0.5, h_example, 1e-3):
    scale, half = np.sqrt(1 + h), separation(h) / 2
    pair = (2 * np.arctan(np.exp(scale * (xi_test + half)))
            + 2 * np.arctan(np.exp(scale * (xi_test - half))))
    assert np.max(np.abs(pair - profile(xi_test, h))) < 1e-9

# ---- Stability: lowest eigenvalues of the second variation
xi = np.linspace(-25, 25, 4001)
step = xi[1] - xi[0]


def potentials(h, delta):
    th = profile(xi, h)
    th_slope = np.gradient(th, step)
    in_plane = np.cos(2 * th) + h * np.cos(th)
    out_plane = in_plane - 2 * h * (1 - np.cos(th)) + delta * th_slope
    return in_plane, out_plane


def lowest(potential, count=1):
    return eigh_tridiagonal(potential + 2 / step**2,
                            -np.ones(len(xi) - 1) / step**2, select='i',
                            select_range=(0, count - 1), eigvals_only=True)


in_modes = lowest(potentials(h_example, 0)[0], 2)
assert abs(in_modes[0]) < 1e-3 and in_modes[1] > 0.01
breathing_small = lowest(potentials(1e-3, 0)[0], 2)[1]
assert abs(breathing_small / (2 * 1e-3) - 1) < 0.05


def out_mode(delta, h=h_example):
    return lowest(potentials(h, delta)[1])[0]


delta_sufficient = 2 * np.sqrt(h_example)
assert out_mode(0.0) < -1e-3
assert out_mode(delta_sufficient) > 0 and out_mode(delta_chiral) > 0
delta_threshold = brentq(out_mode, 0, delta_sufficient, xtol=1e-7)


def cartesian_energy(tilt):
    th = profile(xi, h_example)
    mx, my, mz = np.cos(tilt) * np.sin(th), np.sin(tilt), np.cos(tilt) * np.cos(th)
    gx, gy, gz = (np.gradient(m, step) for m in (mx, my, mz))
    density = (gx**2 + gy**2 + gz**2 + 1 - mz**2 + 2 * h_example * (1 - mz)
               - delta_chiral * (mz * gx - mx * gz))
    return simpson(density, x=xi)


trial = np.exp(-(xi - 0.7)**2 / 6)
small = 1e-2
second_variation = (cartesian_energy(small * trial) + cartesian_energy(-small * trial)
                    - 2 * cartesian_energy(0 * trial)) / (2 * small**2)
operator_value = simpson(np.gradient(trial, step)**2
                         + potentials(h_example, delta_chiral)[1] * trial**2, x=xi)
assert abs(second_variation / operator_value - 1) < 2e-3

# ---- Pair of walls with free separation and width, with or without stray field
points, dx = 2**14, 0.5e-9
x = (np.arange(points) - points // 2) * dx
q = 2 * np.pi * np.fft.rfftfreq(points, dx) * t
nonlocal_factor = np.zeros_like(q)
nonlocal_factor[1:] = 1 + np.expm1(-q[1:]) / q[1:]
weights = np.full(len(q), 2.0)
weights[0] = weights[-1] = 1.0


def pair_fields(d, w):
    left = np.clip((x + d / 2) / w, -40, 40)
    right = np.clip((x - d / 2) / w, -40, 40)
    th = 2 * np.arctan(np.exp(left)) + 2 * np.arctan(np.exp(right))
    return th, (1 / np.cosh(left) + 1 / np.cosh(right)) / w


def stray_energy(th):
    """Nonlocal magnetostatic energy per wall area (J/m^2)."""
    fx, fn = np.fft.rfft(np.sin(th)), np.fft.rfft(1 - np.cos(th))
    return (0.5 * mu_0 * Ms**2 * dx / points
            * np.sum(weights * nonlocal_factor * (abs(fx)**2 - abs(fn)**2)))


def pair_energy(d, w, B, stray):
    th, th_slope = pair_fields(d, w)
    value = dx * np.sum(A * th_slope**2 + K * np.sin(th)**2
                        + B * Ms * (1 - np.cos(th)))
    return (value + (stray_energy(th) if stray else 0.0)) / root_AK


def relaxed_pair(B, stray):
    start = 1.3 * max(Delta * separation(B * Ms / (2 * K)),
                      mu_0 * Ms * t / (np.pi * B) if stray else 0.0)
    fit = minimize(lambda p: pair_energy(np.exp(p[0]) * 1e-9, np.exp(p[1]) * 1e-9,
                                         B, stray),
                   [np.log(start * 1e9), np.log(Delta * 1e9)], method='Nelder-Mead',
                   options=dict(xatol=1e-6, fatol=1e-11, maxiter=500))
    assert fit.success
    return np.exp(fit.x) * 1e-9


free_d, free_w = relaxed_pair(B_example, False)
assert abs(free_d / (Delta * separation(h_example)) - 1) < 1e-3
assert abs(free_w / (Delta / np.sqrt(1 + h_example)) - 1) < 1e-3

# Exponential repulsion at zero field
repulsion = pair_energy(10 * Delta, Delta, 0.0, False) - 8
repulsion_ratio = repulsion / (16 * np.exp(-10))
assert abs(repulsion_ratio - 1) < 0.02

# Stray-field repulsion equals that of two opposite line currents at large d
far, shift = 200e-9, 2e-9
pressure = -(stray_energy(pair_fields(far + shift, Delta)[0])
             - stray_energy(pair_fields(far - shift, Delta)[0])) / (2 * shift)
current_pressure = 2 * mu_0 * Ms**2 * t / (np.pi * far)
assert abs(pressure / current_pressure - 1) < 0.015

fields = [100e-3, 50e-3, 20e-3, 10e-3, 5e-3, 1e-3]
with_stray = {B: relaxed_pair(B, True) for B in fields}
algebraic = mu_0 * Ms * t / (np.pi * 1e-3)
assert abs(with_stray[1e-3][0] / algebraic - 1) < 0.02

# ---- Remaining neglected effects
spring = 4 * K * h_example * t * strip_width / Delta
thermal_rms = np.sqrt(k_B * temperature / spring)
d_example = Delta * separation(h_example)
d_pinned = [Delta * separation((B_example + s * B_pinning) * Ms / (2 * K))
            for s in (1, -1)]
sigma = root_AK * energy_formula(h_example)

print(f"A = {A*1e12:.1f} pJ/m, K = {K/1e6:.2f} MJ/m3, Ms = {Ms/1e6:.2f} MA/m")
print(f"D = {D*1e3:.2f} mJ/m2, t = {t*1e9:.2f} nm, strip width = {strip_width*1e9:.0f} nm")
print(f"wall parameter Delta = {Delta*1e9:.3f} nm")
print(f"sqrt(AK) = {root_AK*1e3:.3f} mJ/m2")
print(f"anisotropy field 2K/Ms = {2*K/Ms:.4f} T")
print(f"example field B = {B_example*1e3:.1f} mT, h = {h_example:.5f}")
print(f"separation of centres d = {d_example*1e9:.3f} nm")
print(f"logarithmic law Delta ln(4/h) = {Delta*np.log(4/h_example)*1e9:.3f} nm")
print(f"distance between 90 and 270 degrees = {numeric[h_example][0]*Delta*1e9:.3f} nm")
print(f"reversed-moment length = {numeric[h_example][1]*Delta*1e9:.3f} nm")
print(f"width of each half Delta/sqrt(1+h) = {free_w*1e9:.3f} nm")
print(f"energy without chiral term = {sigma*1e3:.3f} mJ/m2")
print(f"chiral term -2 pi D = {-2*np.pi*D*1e3:.3f} mJ/m2")
print(f"total wall energy = {(sigma-2*np.pi*D)*1e3:.3f} mJ/m2")
print("h, numerical 90-270 distance/Delta, centre distance/Delta, ln(4/h):")
for h in (0.5, 0.01, 1e-3, 1e-4):
    print(f"  {h:.4f}  {numeric[h][0]:.5f}  {separation(h):.5f}  {np.log(4/h):.5f}")
print(f"numerical slope d(distance/Delta)/d ln(1/h) = {log_slope:.5f}")
print(f"repulsion energy / [16 sqrt(AK) exp(-d/Delta)] at d=10 Delta = {repulsion_ratio:.4f}")
print(f"in-plane eigenvalues at example: {in_modes[0]:.5f}, {in_modes[1]:.5f}")
print(f"breathing eigenvalue/(2h) at h=0.001 = {breathing_small/2e-3:.4f}")
print(f"out-of-plane eigenvalue, D=0: {out_mode(0.0):.5f}")
print(f"out-of-plane eigenvalue, example D: {out_mode(delta_chiral):.5f}")
print(f"threshold D from diagonalization = {delta_threshold*root_AK*1e3:.3f} mJ/m2")
print(f"sufficient D = 2 sqrt(h A K) = {delta_sufficient*root_AK*1e3:.3f} mJ/m2")
print(f"stray opening field at example d, film much wider than d = {mu_0*Ms*t/(np.pi*d_example)*1e3:.2f} mT")
print(f"stray pressure / line-current formula at 200 nm = {pressure/current_pressure:.4f}")
print("B (mT), d local model (nm), d with stray field of an infinitely wide film (nm), wall width with it (nm):")
for B in fields:
    print(f"  {B*1e3:.0f}  {Delta*separation(B*Ms/(2*K))*1e9:.2f}"
          f"  {with_stray[B][0]*1e9:.2f}  {with_stray[B][1]*1e9:.3f}")
print(f"algebraic law mu0 Ms t/(pi B) for an infinitely wide film at 1 mT = {algebraic*1e9:.1f} nm")
print(f"spring constant of separation = {spring*1e3:.4f} mN/m")
print(f"thermal rms change of d averaged over the strip width at {temperature:.0f} K = {thermal_rms*1e9:.2f} nm")
print(f"pinning {B_pinning*1e3:.0f} mT: d between {d_pinned[0]*1e9:.2f}"
      f" and {d_pinned[1]*1e9:.2f} nm")
print("all tests passed")
```

Printed output:

```
A = 15.0 pJ/m, K = 0.60 MJ/m3, Ms = 1.10 MA/m
D = 2.00 mJ/m2, t = 0.60 nm, strip width = 100 nm
wall parameter Delta = 5.000 nm
sqrt(AK) = 3.000 mJ/m2
anisotropy field 2K/Ms = 1.0909 T
example field B = 50.0 mT, h = 0.04583
separation of centres d = 21.960 nm
logarithmic law Delta ln(4/h) = 22.345 nm
distance between 90 and 270 degrees = 22.175 nm
reversed-moment length = 22.458 nm
width of each half Delta/sqrt(1+h) = 4.889 nm
energy without chiral term = 27.014 mJ/m2
chiral term -2 pi D = -12.566 mJ/m2
total wall energy = 14.448 mJ/m2
h, numerical 90-270 distance/Delta, centre distance/Delta, ln(4/h):
  0.5000  2.15058  1.87176  2.07944
  0.0100  5.97654  5.96669  5.99146
  0.0010  8.29141  8.29041  8.29405
  0.0001  10.59626  10.59615  10.59663
numerical slope d(distance/Delta)/d ln(1/h) = 1.00054
repulsion energy / [16 sqrt(AK) exp(-d/Delta)] at d=10 Delta = 0.9992
in-plane eigenvalues at example: -0.00001, 0.08613
breathing eigenvalue/(2h) at h=0.001 = 0.9938
out-of-plane eigenvalue, D=0: -0.10069
out-of-plane eigenvalue, example D: 0.43986
threshold D from diagonalization = 0.367 mJ/m2
sufficient D = 2 sqrt(h A K) = 1.285 mJ/m2
stray opening field at example d, film much wider than d = 12.02 mT
stray pressure / line-current formula at 200 nm = 1.0022
B (mT), d local model (nm), d with stray field of an infinitely wide film (nm), wall width with it (nm):
  100  18.28  19.10  4.651
  50  21.96  23.44  4.756
  20  26.73  30.28  4.828
  10  30.28  38.07  4.857
  5  33.79  56.62  4.875
  1  41.89  263.70  4.883
algebraic law mu0 Ms t/(pi B) for an infinitely wide film at 1 mT = 264.0 nm
spring constant of separation = 1.3200 mN/m
thermal rms change of d averaged over the strip width at 300 K = 1.77 nm
pinning 10 mT: d between 21.00 and 23.13 nm
all tests passed
```
